\section*{Reverse generation current and generation lifetime}

Traps in the depletion layer of a reverse-biased p--n junction emit electron--hole pairs and so contribute a generation current. If free carriers are negligible throughout a layer of width $W$, the density of this current is
\begin{equation}
J_{\rm gen}=\frac{q\,n_i W}{\tau_g},\qquad
\tau_g=\tau_{p0}\,e^{(E_t-E_i)/kT}+\tau_{n0}\,e^{-(E_t-E_i)/kT}.
\label{eq:main}
\end{equation}
This page derives both expressions, obtains the bias dependence for two doping profiles, and shows what changes when the carriers near the layer edges are kept.

\subsection*{Premises and conventions}

\begin{itemize}
\item The traps have one energy level $E_t$ and a uniform density $N_t$. The trap degeneracy factor is absorbed into $E_t$.
\item Free carriers obey Boltzmann statistics. $E_i$ is the intrinsic level and $n_i$ the intrinsic density.
\item Capture coefficients $c_n$, $c_p$ and emission rates $e_n$, $e_p$ do not depend on the electric field. Traps are the only source of pairs.
\item The junction is in steady state and varies along $x$ only. The p side is on the left and the n side on the right.
\item The depletion approximation gives the space charge: ionized dopants inside the layer, neutrality outside. Trap charge is neglected.
\item $q>0$ is the elementary charge, $V_T=kT/q$, and $V_R>0$ is the reverse bias. $J_{\rm gen}$ is a magnitude; the current flows from n to p inside the junction.
\end{itemize}

\subsection*{Step 1: emission rates from detailed balance}

Let $f$ be the fraction of traps occupied by an electron. An empty trap captures electrons at the rate $c_n n$, and an occupied one emits its electron at the rate $e_n$. An occupied trap captures holes at the rate $c_p p$, and an empty one emits a hole at the rate $e_p$.

In thermal equilibrium each process balances its own inverse. With Fermi level $E_F$,
\begin{equation}
e_n f_0=c_n n_0(1-f_0),\qquad
\frac{1-f_0}{f_0}=e^{(E_t-E_F)/kT},\qquad
n_0=n_i e^{(E_F-E_i)/kT}.
\end{equation}
The Fermi level cancels. The same argument for holes, with $p_0=n_i e^{(E_i-E_F)/kT}$, gives the second rate:
\begin{equation}
e_n=c_n n_1,\quad n_1=n_i e^{(E_t-E_i)/kT};\qquad
e_p=c_p p_1,\quad p_1=n_i e^{-(E_t-E_i)/kT}.
\label{eq:emission}
\end{equation}
Hence $n_1p_1=n_i^2$. By the premise of field-independent rates, these expressions also hold under bias.

\subsection*{Step 2: the net rate in steady state}

The net capture rates per volume are
\begin{equation}
U_n=N_t c_n\left[n(1-f)-n_1 f\right],\qquad
U_p=N_t c_p\left[p f-p_1(1-f)\right].
\end{equation}
A constant trap occupancy requires $U_n=U_p$. This equation is linear in $f$, with the solution
\begin{equation}
f=\frac{c_n n+c_p p_1}{c_n(n+n_1)+c_p(p+p_1)}.
\label{eq:f}
\end{equation}
Define $\tau_{n0}=1/(c_nN_t)$ and $\tau_{p0}=1/(c_pN_t)$. Inserting $f$ into $U_n$ gives the Shockley--Read--Hall rate
\begin{equation}
U=\frac{np-n_i^2}{\tau_{p0}(n+n_1)+\tau_{n0}(p+p_1)}.
\label{eq:srh}
\end{equation}
A positive $U$ means recombination. The generation rate is $G=-U$, which is positive where $np<n_i^2$.

\subsection*{Step 3: the generation lifetime}

Carriers are negligible in \eqref{eq:srh} when two conditions hold:
\begin{equation}
np\ll n_i^2,\qquad
\tau_{p0}n+\tau_{n0}p\ll\tau_{p0}n_1+\tau_{n0}p_1 .
\label{eq:cond}
\end{equation}
The numerator then reduces to $-n_i^2$, and the denominator to its terms in $n_1$ and $p_1$:
\begin{equation}
G=\frac{n_i^2}{\tau_{p0}n_1+\tau_{n0}p_1}=\frac{n_i}{\tau_g},
\label{eq:G}
\end{equation}
with $\tau_g$ as in \eqref{eq:main}. This defines the generation lifetime used here.

The pairing of $\tau_{p0}$ with the positive exponent can be read from the emission cycle. With no carriers to capture, a trap alternately emits an electron and a hole. The mean duration of a cycle is $1/e_n+1/e_p$, so
\begin{equation}
\frac{1}{G}=\frac{1}{N_t}\left(\frac1{e_n}+\frac1{e_p}\right)
=\frac{\tau_{n0}}{n_1}+\frac{\tau_{p0}}{p_1}=\frac{\tau_g}{n_i}.
\end{equation}
If $E_t$ lies above $E_i$, hole emission is slowed by the factor $e^{-(E_t-E_i)/kT}$, and this lengthens the term that contains $\tau_{p0}$.

Collecting the exponentials gives
\begin{equation}
\tau_g=2\sqrt{\tau_{p0}\tau_{n0}}\,
\cosh\!\left[\frac{E_t-E_i}{kT}+\frac12\ln\frac{\tau_{p0}}{\tau_{n0}}\right].
\end{equation}
At fixed $\tau_{n0}$ and $\tau_{p0}$ the lifetime is therefore shortest, and generation fastest, at $E_t-E_i=\tfrac12kT\ln(\tau_{n0}/\tau_{p0})$. For equal capture lifetimes this is the intrinsic level, where $\tau_g=2\tau_{n0}$.

\subsection*{Step 4: from generation rate to current}

Let the depletion layer extend from $-x_p$ to $x_n$, with $W=x_p+x_n$. For current densities counted positive along $+x$, steady-state continuity reads
\begin{equation}
\frac{dJ_n}{dx}=-qG,\qquad \frac{dJ_p}{dx}=+qG .
\end{equation}
The total $J=J_n+J_p$ is thus independent of $x$. Evaluate it at $x_n$ and replace $J_n(x_n)$ by the integral of the first equation:
\begin{equation}
J=J_n(-x_p)+J_p(x_n)-q\int_{-x_p}^{x_n}G\,dx .
\end{equation}
The first two terms are minority-carrier currents at the layer edges. The last is the contribution of the layer itself, and its minus sign marks a reverse current. Its magnitude is
\begin{equation}
J_{\rm gen}=q\int_{-x_p}^{x_n}G\,dx .
\label{eq:int}
\end{equation}
If \eqref{eq:cond} holds throughout the layer, $G$ is the constant $n_i/\tau_g$, and \eqref{eq:main} follows.

\subsection*{Step 5: bias dependence of the width}

Write $\Phi=V_{\rm bi}+V_R$ for the potential drop across the layer and $\varepsilon$ for the permittivity.

\paragraph{Abrupt junction.} Let the acceptor density be $N_A$ on the left and the donor density $N_D$ on the right. The field magnitude rises linearly from zero at each edge to a peak $\mathcal{E}_m$ at the junction. Gauss's law gives $\mathcal{E}_m=qN_Ax_p/\varepsilon=qN_Dx_n/\varepsilon$, and the triangular field gives $\Phi=\mathcal{E}_mW/2$. Adding the two lengths and eliminating $\mathcal{E}_m$,
\begin{equation}
W=\left[\frac{2\varepsilon\Phi}{q}\left(\frac1{N_A}+\frac1{N_D}\right)\right]^{1/2}.
\label{eq:abrupt}
\end{equation}

\paragraph{Linearly graded junction.} Let $N_D-N_A=ax$, so that the layer extends from $-W/2$ to $W/2$. Integrating Poisson's equation from an edge, where the field vanishes, gives its magnitude; a second integration gives the drop:
\begin{equation}
|\mathcal{E}(x)|=\frac{qa}{2\varepsilon}\left(\frac{W^2}{4}-x^2\right),\qquad
\Phi=\frac{qaW^3}{12\varepsilon},\qquad
W=\left(\frac{12\varepsilon\Phi}{qa}\right)^{1/3}.
\end{equation}
Here a bias-independent $V_{\rm bi}$ is an additional premise, because the doping at the layer edges changes with $W$.

Neither $n_i$ nor $\tau_g$ depends on $V_R$. With carriers negligible throughout the layer,
\begin{equation}
J_{\rm gen}\propto(V_{\rm bi}+V_R)^{1/2}\ \text{(abrupt)},\qquad
J_{\rm gen}\propto(V_{\rm bi}+V_R)^{1/3}\ \text{(linearly graded)}.
\end{equation}

\subsection*{Step 6: carriers near the layer edges}

Condition \eqref{eq:cond} can fail near the edges, where the majority density rises towards the doping. To keep these carriers, take both quasi-Fermi levels as flat across the layer and separated by $qV_R$. Then $np=n_i^2e^{-V_R/V_T}$, and \eqref{eq:srh} becomes
\begin{equation}
G=\frac{n_i}{\tau_g}\,g,\qquad
g=\frac{1-e^{-V_R/V_T}}{1+(\tau_{p0}n+\tau_{n0}p)/(n_i\tau_g)} .
\label{eq:g}
\end{equation}
Since $0<g<1$, the current can be written with an active width $W_g$:
\begin{equation}
J_{\rm gen}=\frac{q\,n_iW_g}{\tau_g},\qquad W_g=\int_{-x_p}^{x_n}g\,dx<W .
\label{eq:Wg}
\end{equation}
Under these premises, \eqref{eq:main} with the full $W$ is an upper bound on the generation current.

For the abrupt junction, let $\psi$ be the potential measured from the p-side edge. The carrier densities are
\begin{equation}
p=N_Ae^{-\psi/V_T},\qquad n=N_De^{-(\Phi-\psi)/V_T}.
\end{equation}
At $V_R=0$ their product must be $n_i^2$, which gives $V_{\rm bi}=V_T\ln(N_AN_D/n_i^2)$. The hole term in the denominator of $g$ equals 1 at $\psi=\varphi_p$, and the electron term equals 1 at $\Phi-\psi=\varphi_n$, where
\begin{equation}
\varphi_p=V_T\ln\frac{\tau_{p}^{*}N_A}{n_i},\quad
\varphi_n=V_T\ln\frac{\tau_{n}^{*}N_D}{n_i},\quad
\tau_p^{*}=\frac{\tau_{n0}}{\tau_g},\quad
\tau_n^{*}=\frac{\tau_{p0}}{\tau_g}.
\end{equation}
As an estimate, set $g=1$ between these two points and $g=0$ outside them. On the p side, $\psi=qN_As^2/(2\varepsilon)$ at distance $s$ from the edge. If both points lie on the p side, which requires $\varphi_n>\Phi N_A/(N_A+N_D)$, their separation is
\begin{equation}
W_m=\sqrt{\frac{2\varepsilon}{qN_A}}\left(\sqrt{\Phi-\varphi_n}-\sqrt{\varphi_p}\right).
\label{eq:Wm}
\end{equation}
Differentiation gives the local exponent of the current in this estimate:
\begin{equation}
m=\frac{d\ln W_m}{d\ln\Phi}
=\frac{\Phi}{2\sqrt{\Phi-\varphi_n}\left(\sqrt{\Phi-\varphi_n}-\sqrt{\varphi_p}\right)} .
\label{eq:m}
\end{equation}
For positive $\varphi_n$ and $\varphi_p$, the product of roots is smaller than $\Phi$, so $m>\tfrac12$.

At sufficiently large bias each point lies on its own side of the junction. The excluded lengths are then $\sqrt{2\varepsilon\varphi_p/(qN_A)}$ and $\sqrt{2\varepsilon\varphi_n/(qN_D)}$. Both are independent of $V_R$, while $W$ keeps growing. The ratio of the estimated active width to $W$ therefore tends to 1, and the square-root law is recovered.

\subsection*{Illustration: a silicon DRAM storage-node junction}

Consider an n-type storage node in a p-type silicon well at 85~$^\circ$C, or 358.15~K, with a reverse bias of 1.5~V. The junction is modelled as abrupt.

The compiled values for silicon are a band gap of 1.12~eV (listed by Wing, 2021) and a static dielectric constant of 11.7 (listed by the Ioffe Institute). Both refer to 300~K; the model assumes that they also apply at the operating temperature. The remaining model parameters are assumed:

\begin{itemize}
\item doping: $N_A=$ 10¹⁷~cm$^{-3}$ and $N_D=$ 10¹⁹~cm$^{-3}$, fully ionized;
\item density-of-states masses: 1.1 electron masses for electrons and 0.8 for holes;
\item traps: $\tau_{n0}=$ 10~$\mu$s, $\tau_{p0}=$ 20~$\mu$s and $E_t-E_i=$ 50~meV.
\end{itemize}

For parabolic bands with masses $m_n^*$ and $m_p^*$,
\begin{equation}
n_i=2\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}(m_n^*m_p^*)^{3/4}e^{-E_g/2kT}.
\end{equation}
This gives $n_i=$ 3.92 × 10¹¹~cm$^{-3}$ and $V_{\rm bi}=$ 0.911~V. The generation lifetime is $\tau_g=$ 103~$\mu$s, and \eqref{eq:abrupt} gives $W=$ 177~nm. With carriers neglected throughout the layer, the current density is
\begin{equation}
J_W=\frac{q\,n_iW}{\tau_g},
\end{equation}
which equals 10.8~nA/cm$^2$.

Integrating \eqref{eq:g} over both sides of the layer gives an active width $W_g=$ 94.9~nm; the estimate \eqref{eq:Wm} gives 94.6~nm. The current density with edge carriers included is therefore 5.78~nA/cm$^2$, or 0.535 of $J_W$. The local exponent \eqref{eq:m} is 1.04, so at this bias the model current rises more steeply than the square-root law.

To convert the bound into a storage time, assume a square junction of side 100~nm and a constant node capacitance $C=$ 10~fF. Let generation be the only leakage, with the trap occupancy following the bias quasi-statically. The field sweeps generated electrons into the n-type node and lowers its potential. The reverse bias then falls, and so does $W$, so the leakage never exceeds its initial bound $AJ_W$, where $A$ is the junction area. A potential loss $\delta V=$ 0.3~V takes at least
\begin{equation}
t_{\min}=\frac{C\,\delta V}{A J_W},
\end{equation}
which is 2770~s for this model. The bound $AJ_W$ corresponds to 6.75 electrons per second entering the node; with the active width $W_g$ the initial rate is 3.61 per second.